**Question.** A hybrid-bonded DRAM stack has $N=$ 16 tiers, each isothermal with heat capacity $C$. A resistance $R$ joins neighbouring tiers and also joins tier 1 to a sink at fixed temperature. The top and sides are adiabatic. The assumed values are $R=$ 0.02 K/W and $C=$ 0.005 J/K. How do the slowest time constant $\tau_1$ and the sum $S$ of all time constants respond if, one change at a time,

- (a) one identical tier and bond are added on top,
- (b) the sink resistance is doubled,
- (c) the topmost bond resistance is doubled?

**Comment 1: where $4N+2$ comes from.** With temperatures $T_j$ measured from the sink,

$$RC\,\dot T_j=T_{j-1}-2T_j+T_{j+1},\qquad T_0=0,\quad T_{N+1}=T_N .$$

The last condition states that no heat leaves the top. Inserting $T_j=\sin(j\theta)\,e^{-t/\tau}$ gives $RC/\tau=4\sin^2(\theta/2)$, and the top condition becomes $\cos[(N+\tfrac12)\theta]=0$. Hence $\theta_k=(2k-1)\pi/(2N+1)$ for $k=1,\dots,N$: $N$ distinct modes, a full set. With $\varphi=\theta_1/2=\pi/(4N+2)$,

$$\tau_1=\frac{RC}{4\sin^2\varphi},\qquad \frac{\tau_1}{N^2RC}\to\frac{4}{\pi^2}\quad(N\to\infty).$$

**Comment 2: why the sum is simple.** Steady power $P$ in tier $j$ warms tier $i$ by $PR\min(i,j)$, because the two paths to the sink share $\min(i,j)$ resistances. The time constants are therefore the eigenvalues of $M_{ij}=RC\min(i,j)$, and the trace gives

$$S=RC\,\frac{N(N+1)}2 .$$

**Comment 3: prediction by reasoning.** All three changes raise both quantities.

(a) The trace gains $(N+1)RC$. Since $1/\sin^2\varphi=1/\varphi^2+\tfrac13+O(\varphi^2)$, the constant cancels in the difference, and $\tau_1$ gains about $8(N+1)RC/\pi^2$.

(b) Heat from every tier crosses the sink joint, so every entry of $M$ gains $RC$, and $S$ gains $N\,RC$.

(c) Of the tiers, the top one alone sends its heat through the top bond, so $M_{NN}$ alone gains $RC$, and $S$ gains $RC$.

For (b) and (c), call the added matrix $A$. It is symmetric with no negative eigenvalue, and its largest eigenvalue $a$ is $N\,RC$ or $RC$, respectively. The variational principle gives

$$u^{T}Au\le\Delta\tau_1\le a,\qquad u_j=\frac{2\sin(2j\varphi)}{\sqrt{2N+1}},$$

where $u$ is the old slowest mode, normalised to $\sum_j u_j^2=1$. In (b), $u^TAu=RC(\sum_j u_j)^2$. The first row of $Mu=\tau_1u$ reads $RC\sum_j u_j=\tau_1u_1$, so the lower bound is $RC\cot^2\varphi/(2N+1)$. In (c) it is $RC\,u_N^2=4RC\cos^2\varphi/(2N+1)$.

**Comment 4: calculation.** Initially $\tau_1=$ 11.0 ms and $S=$ 13.6 ms. Diagonalising the changed matrices gives the last two columns.

| Change | $\Delta S/RC$ | $\Delta\tau_1/RC$, predicted | $\Delta\tau_1/RC$, calculated | New $\tau_1$ (ms) |
|---|---|---|---|---|
| (a) | 17 | 13.78 | 13.78 | 12.42 |
| (b) | 16 | 13.35 to 16 | 13.67 | 12.41 |
| (c) | 1 | 0.1209 to 1 | 0.1219 | 11.05 |

Doubling the sink resistance raises $S$ by 16 times as much as doubling the top bond does, and raises $\tau_1$ by 112 times as much. In the original slowest mode the heat flow through resistance $m$, counted from the sink, is proportional to $u_m-u_{m-1}\propto\cos[(2m-1)\varphi]$, which is largest at the sink and smallest at the top bond.